# Why Square-Well Spectra Could Not Separate 85:15 from 60:40 Band Offsets

## One line that hardly moves

Take a GaAs well 20 nm wide between thick Al\(_{0.3}\)Ga\(_{0.7}\)As barriers. The two band gaps differ by \(D=370\) meV. A fraction \(Q\) of this difference is the conduction-band step, which confines electrons. The rest is the valence-band step, which confines holes.

With \(Q=0.60\) the steps are 222 and 148 meV. With \(Q=0.85\) they are 314.5 and 55.5 meV, so the hole well has lost more than half its depth. Yet the lowest heavy-hole absorption line rises by 0.29 meV, from 12.26 to 12.55 meV above the GaAs gap. The electron level rises by 0.52 meV and the hole level falls by 0.23 meV.

Two effects are at work: each level responds weakly to the height of its walls, and the two responses have opposite signs. Early square-well absorption spectra were read as favouring a split near 85:15, and later work moved it towards 60:40. The calculation below shows why such spectra tolerate both values, and which model errors push a fit towards the higher one. It does not reconstruct the original fits.

## Model and conventions

Each band edge is a one-dimensional square well of width \(L\) and depth \(V\), with \(V_e=QD\) for electrons and \(V_h=(1-Q)D\) for holes. Energies \(E\) are measured from the well bottom, into the band. The masses are \(m_w\) in the well and \(m_b\) in the barrier, and \(\psi\) and \(\psi'/m\) are continuous at the walls. The in-plane momentum is zero, where heavy and light holes decouple in the Luttinger description of a (001) well.

For electron and hole levels with the same index \(n\), the line lies above the GaAs gap by

\[
T_n(Q)=E_{e,n}(QD)+E_{h,n}\big((1-Q)D\big).
\]

Exciton binding is left out of \(T_n\) and sized later.

The rough masses used, in units of the free-electron mass \(m_0\), are (well, barrier): electron (0.067, 0.092), heavy hole (0.34, 0.38), light hole (0.094, 0.107).

## Why a level barely feels its walls

For a normalized bound state \(E=\langle\psi|H|\psi\rangle\). When \(V\) changes, the terms from the change of \(\psi\) add up to \(E\,d\langle\psi|\psi\rangle/dV=0\), because \(H\) is Hermitian. What remains is the change of \(H\) itself, which is 1 in the barrier and 0 in the well:

\[
\frac{dE}{dV}=\int_{\rm barrier}|\psi|^2dz\equiv P_b .
\]

A level therefore senses the step height through the probability of finding the particle in the barrier.

To find \(P_b\), let \(k=\sqrt{2m_wE}/\hbar\) and \(\kappa=\sqrt{2m_b(V-E)}/\hbar\). An even state is \(\cos kz\) inside and decays as \(e^{-\kappa|z|}\) outside. Continuity of \(\psi'/(m\psi)\) at \(z=L/2\) gives

\[
\frac{k}{m_w}\tan\frac{kL}{2}=\frac{\kappa}{m_b}
\quad\Rightarrow\quad \tan\frac{kL}{2}=\frac1r,\qquad r=\frac{k\,m_b}{\kappa\,m_w}.
\]

Hence \(kL/2=\pi/2-\arctan r\), plus a multiple of \(\pi\). An odd state, \(\sin kz\), gives \(\cot(kL/2)=-1/r\), hence \(kL/2=\pi-\arctan r\), plus a multiple of \(\pi\). Both cases are contained in

\[
kL=n\pi-2\arctan r,\qquad r^2=\frac{m_b}{m_w}\,\frac{E}{V-E}.
\]

Now differentiate \(F=kL+2\arctan r-n\pi=0\). Since \(k\propto\sqrt E\), the first term contributes \(kL/(2E)\) to \(\partial F/\partial E\). For the second, \(d(2\arctan r)=d(r^2)/[r(1+r^2)]\), with

\[
\frac{\partial r^2}{\partial E}=\frac{m_b}{m_w}\frac{V}{(V-E)^2},\qquad
\frac{\partial r^2}{\partial V}=-\frac{m_b}{m_w}\frac{E}{(V-E)^2}.
\]

Therefore \(dE/dV=-(\partial F/\partial V)/(\partial F/\partial E)\) becomes

\[
P_b=\frac{gE}{kL/(2E)+gV},\qquad g=\frac{m_b/m_w}{(V-E)^2\,r(1+r^2)} .
\]

Direct diagonalization on a 0.02 nm mesh tested these formulas for \(n=1\) to 4, for electrons and heavy holes at both partitions. Levels agreed within 0.02 meV and barrier probabilities within 0.0005.

**Deep-well limit.** For \(E\ll V\), \(\arctan r\approx r\approx\sqrt{m_bE/(m_wV)}=k\delta\), with

\[
\delta=\frac{\hbar\sqrt{m_b}}{m_w\sqrt{2V}} .
\]

Then \(k(L+2\delta)=n\pi\), and the well acts as a hard-walled box widened by \(\delta\) on each side:

\[
E\approx\frac{\hbar^2\pi^2n^2}{2m_w(L+2\delta)^2}.
\]

Because \(\delta\propto V^{-1/2}\), \(d\delta/dV=-\delta/(2V)\). Also \(dE/d\delta=-4E/(L+2\delta)\). Multiplying the two,

\[
P_b\approx\frac{2\delta}{L+2\delta}\,\frac{E}{V},\qquad
\frac{d\ln E}{d\ln V}\approx\frac{2\delta}{L+2\delta}.
\]

For the lowest electron level at \(Q=0.60\), \(\delta=1.875\) nm. The logarithmic sensitivity is \(3.75/23.75=0.158\), against 0.159 from the full matching condition. The barrier probability is 0.0071. In wide wells \(P_b\) falls as \(L^{-3}\): doubling the width from 200 to 400 nm multiplies it by 0.1285, close to 1/8.

The limit loses accuracy for levels nearer the barrier top. For the \(n=4\) electron at \(Q=0.60\) it gives an energy 2.6% too high and a barrier probability of 0.113 instead of 0.149. This probability is far larger than that of the lowest level, so high lines shift more when the offset changes.

## Why electron and hole changes cancel

Raising \(Q\) deepens the electron well and makes the hole well shallower, so

\[
\frac{dT_n}{dQ}=D\,(P_e-P_h).
\]

At \(Q=0.60\) and \(n=1\) this is \(370\times(0.0071-0.0013)\approx2.1\) meV per unit of \(Q\). A straight line over \(\Delta Q=0.25\) would give 0.5 meV. The computed change is 0.29 meV, because the curve bends over.

The bending follows from the deep-well formula. With \(E\propto(L+2\delta)^{-2}\) and \(\delta\propto V^{-1/2}\),

\[
P_b\propto V^{-3/2}(L+2\delta)^{-3}=\big(L\sqrt V+2\delta\sqrt V\big)^{-3}.
\]

Here \(\delta\sqrt V\) is constant, so \(P_b\) decreases as \(V\) grows. As \(Q\) rises, \(P_e\) falls and \(P_h\) rises. The slope of \(T_n\) therefore decreases steadily, and \(T_n\) has a single maximum where \(P_e=P_h\). For the full model, the concavity was tested for heavy-hole lines \(n=1\) to 4 between \(Q=0.42\) and 0.90.

In a wide, deep well \(L\gg\delta\), and \(P_b\approx2\delta E/(VL)\propto\sqrt{m_b}/(m_w^2V^{3/2})\), with the same \(L\) and \(n\) for both particles. Equating electron and hole gives

\[
\left(\frac{Q^*}{1-Q^*}\right)^{3/2}=\sqrt{\frac{m_{b,e}}{m_{b,h}}}\left(\frac{m_{w,h}}{m_{w,e}}\right)^2 .
\]

For heavy holes the right side is \(0.492\times25.75=12.7\). Its two-thirds power is 5.44, so \(Q^*=5.44/6.44=0.845\). The full model at 20 nm gives 0.841, 0.839, 0.836 and 0.832 for \(n=1\) to 4. If well and barrier masses are equal, the formula reduces to \(Q^*=m_h/(m_e+m_h)\).

The flattest point of the heavy-hole spectrum thus lies almost at 85:15. It is set by the mass ratio and carries no information about the true offset.

## How large the effect is, and what hides it

| \(n\) | \(T_n\), \(Q=0.60\) (meV) | \(T_n\), \(Q=0.85\) (meV) | Change (meV) |
|---|---:|---:|---:|
| 1 | 12.26 | 12.55 | +0.29 |
| 2 | 48.94 | 50.12 | +1.19 |
| 3 | 109.50 | 112.30 | +2.80 |
| 4 | 192.00 | 197.90 | +5.90 |

The higher changes would be measurable if everything else were known. But relative to \(T_n\) they are nearly uniform, from 2.4% at \(n=1\) to 3.1% at \(n=4\). A change of width has almost the same signature, since \(E\propto(L+2\delta)^{-2}\).

Treat the \(Q=0.60\) lines as data and fit them with \(Q\) held at 0.85. At the true width the rms misfit is 3.32 meV. With the width free it drops to 0.30 meV, at 20.344 nm. The wrong partition costs 0.34 nm of width, a little more than one monolayer (0.283 nm).

For these four lines the heavy-hole mass does not help as a further unknown. Its effect on the four lines has a normalized overlap of 0.99995 with that of the width, where 1 means identical patterns. These lines cannot determine both.

Light holes are more discriminating. Their masses in the formula for \(Q^*\) give a maximum near 0.60, so their lines fall on the way to 0.85 while the heavy-hole lines rise. Adding two light-hole lines raises the best misfit at \(Q=0.85\) to 2.01 meV when the width alone is free. Freeing the light-hole mass as well brings it down to 0.26 meV, at \(0.072\,m_0\), which is 24% below the value that generated the data. A light-hole mass 10% too low already reduces the misfit to 1.27 meV. With the light-hole mass held at its true value, freeing the heavy-hole mass together with the width also fits, at 0.25 meV, but needs \(0.68\,m_0\), twice the true value, and a width of 19.43 nm. The light-hole lines therefore exclude 85:15 only if the light-hole mass is known to much better than 24%, the heavy-hole mass or the width is bounded independently, and the lines are modelled to better than about 2 meV.

## Which errors push a fit towards 85:15

Now let \(Q\) vary, keep the masses correct, and assume a wrong width. For heavy-hole lines generated at \(Q=0.60\), the table lists the solution on the low side of the maxima of \(T_n\), or at them:

| Assumed minus true width (nm) | Fitted \(Q\) |
|---:|---:|
| −0.283 | 0.519 |
| 0 | 0.600 |
| +0.283 | 0.740 |
| +0.400 | 0.834 |
| +0.600 | 0.834 |

If the assumed well is too wide, the calculated energies are too low, and the fit raises \(Q\) to lift them. Because each \(T_n\) rises and then falls, a second solution can appear on the high side of the maxima, and it may fit better. For a well assumed 0.15 nm too wide, the best fit between \(Q=0.36\) and 0.93 lies at 0.926, where the fourth hole level is barely bound. Once every line lies below its datum by some \(d_n>0\) for any \(Q\), the least-squares condition is \(\sum_n d_n\,dT_n/dQ=0\). The slopes must then differ in sign, so the fitted \(Q\) lies between the smallest and largest \(Q^*\) of the lines. The fit stops there however large the error grows, which accounts for the repeated 0.834.

A fitted value near 0.84 can therefore mean that the model cannot reach the data at all. The width error is one route. Overestimating the exciton binding is another, if the error is large: the binding is added back to the observed line to obtain \(T_n\), so too large a value makes \(T_n\) too high. It takes an excess of about 6 meV, common to all four lines, to put every line out of the model's reach, and the fitted \(Q\) is then 0.84. Smaller excesses can already favour the solution on the high side: the best fit between 0.36 and 0.93 is 0.93 for 2 meV and 0.89 for 4 meV, though only marginally better than the low-side minima at 0.67 and 0.78 (rms 1.12 against 1.30 meV, and 2.55 against 2.59 meV). Errors of the opposite sign push \(Q\) down. Weak sensitivity explains why a wrong partition survives; the direction of the error depends on the other inputs.

## What to measure instead

**Change the shape of the well.** Grade the alloy so that \(V(z)=V(2z/L)^2\) for \(|z|<L/2\). Setting this equal to \(\tfrac12m\omega^2z^2\) gives \(\omega^2=8V/(mL^2)\). For levels well below the rim,

\[
E_n=\left(n-\tfrac12\right)\hbar\omega,\qquad \hbar\omega=\hbar\sqrt{\frac{8V}{mL^2}},\qquad \frac{d\ln E}{d\ln V}=\frac12 .
\]

The sensitivity is three times that of the lowest electron level in the square well, because the particle meets the graded potential everywhere.

**Use lines that change the index.** Shape alone is not enough. The same-index sum is proportional to \(\sqrt{Q/m_e}+\sqrt{(1-Q)/m_h}\). Its derivative vanishes when \(Qm_e=(1-Q)m_h\), again at \(Q^*=m_h/(m_e+m_h)\), here 0.835. In a 50 nm parabolic well, the distance between same-index lines 1 and 3 changes by just 3.7% between the two partitions.

Lines with \(\Delta n=2\) connect states of equal parity and separate the two ladders. Between \(Q=0.60\) and 0.85, the electron interval \(E_3-E_1\) grows from 56.85 to 67.66 meV (+19%), and the heavy-hole interval shrinks from 20.60 to 12.62 meV (−39%). In the 20 nm square well the corresponding changes are +5.7% and −10.9%.

The electron interval is \(2\hbar\omega_e\), so with a known electron mass

\[
Q=\frac{m_eL^2(\hbar\omega_e)^2}{8\hbar^2D}.
\]

With \(\hbar\omega_e=28.43\) meV this returns 0.600. Since \(Q\propto L^2\), a width one monolayer too large gives 0.607.

The strength of the \(\Delta n=2\) lines is a second indicator. Oscillator states have the length \(\sqrt{\hbar/(m\omega)}\propto(mV)^{-1/4}\). Electron and hole lengths coincide when \(m_eQ=m_h(1-Q)\), which is the same \(Q^*\). The two sets of envelope functions are then identical, and states of different index are orthogonal. In this one-particle picture the \(\Delta n=2\) lines vanish near \(Q=0.835\). The squared overlap for the lines joining levels 1 and 3 is about 4% of that of the lowest line at \(Q=0.60\), and about 0.04% at 0.85. Lines of a few per cent therefore speak against 85:15, unless Coulomb or hole mixing supplies their strength.

**Ask what the observable responds to.** The same question applies to an oxide barrier in a gate stack. A level confined beside the barrier moves by \(P_b\) per unit of step height. A threshold for excitation from a fixed level over the barrier moves one for one.

## The model beside real wells

The parameters are rough values for GaAs/Al\(_{0.3}\)Ga\(_{0.7}\)As. The gap difference of 370 meV is close to the room-temperature value; low-temperature fits give about 420 meV, with which the partition changes of the four heavy-hole lines become 0.28, 1.15, 2.68 and 5.43 meV. Some neglected effects are as large as the partition signal, others are minor:

- **Nonparabolicity** lowers the \(n=4\) electron level by 9.56 meV at \(Q=0.60\), more than the 5.90 meV partition change of that line. With it included, the partition change is 4.67 meV. A fit to high lines must contain it: leaving it out, with the width and masses held at their true values, pulls the \(Q\) fitted to the four heavy-hole lines down from 0.60 to about 0.46, away from 85:15. These figures use a well mass growing as \(1+\alpha E\) with \(\alpha=1/E_g=0.66\) eV\(^{-1}\); for \(\alpha\) between 0.5 and 0.8 eV\(^{-1}\) the \(n=4\) shift runs from −7.5 to −11.3 meV and the fitted \(Q\) from 0.48 to 0.44.
- **Exciton binding** lies between a bulk value of 4.6 meV and a two-dimensional limit of 18.3 meV for these masses and a dielectric constant of 12.9. These are rough figures, because they use the heavy-hole mass along the growth direction. With the lighter in-plane mass, about \(0.11\,m_0\), the two-dimensional limit falls to about 13.6 meV. Its uncertainty can exceed the 0.29 meV change of the first line.
- **Graded mass and nonparabolicity in the parabolic well**, if ignored in the analysis, turn a true 0.60 into 0.558. This bias is larger than that of a monolayer error, but far smaller than the distance to 0.85.
- **The gap difference** \(D\) biases \(Q\) directly. Square-well heavy-hole lines from a true \(D=420\) meV and \(Q=0.60\), fitted with 370 meV, give \(Q\approx0.73\) or 0.90, both with a misfit below 0.1 meV. The parabolic formula, with \(Q\propto1/D\), gives 0.68.
- **Tunnelling** is minor here: the \(n=4\) electron amplitude decays by a factor of \(3\times10^{-4}\) across a 20 nm barrier. Thin barriers would broaden the high levels.
- **Temperature** changes the GaAs gap, from which \(T_n\) is counted, so the gap must be taken at the temperature of the measurement. The thermal energy itself, 0.86 meV at 10 K, is not a shift of the absorption lines.

Hole mixing within the exciton is not included and has not been sized.

For a square-well data set, measure the width independently to well below a monolayer on average, include nonparabolicity, and report the misfit as a function of \(Q\), refitting width, masses and \(D\) at each value only within their independently known uncertainties. A freely refitted width would hide most of the partition signal. If that curve is flat, or has two minima of similar depth, the spectrum has not determined the offset. The numerical output follows.

## Table of computed values

```
gap difference D = 0.37 eV, GaAs gap = 1.52 eV
square width = 20.0 nm, parabolic width = 50.0 nm
masses well/barrier (m0): e (0.067, 0.092), hh (0.34, 0.38), lh (0.094, 0.107)
Q=0.60: steps e 222.0, h 148.0 meV
Q=0.85: steps e 314.5, h 55.5 meV
hh lines above GaAs gap, exciton binding left out:
 n=1: Q=0.60 12.26, Q=0.85 12.55, change +0.29 (e +0.52, h -0.23) meV
 n=2: Q=0.60 48.94, Q=0.85 50.12, change +1.19 (e +2.13, h -0.95) meV
 n=3: Q=0.60 109.50, Q=0.85 112.30, change +2.80 (e +5.04, h -2.24) meV
 n=4: Q=0.60 192.00, Q=0.85 197.90, change +5.90 (e +10.28, h -4.38) meV
barrier probability at Q=0.60, n=1: e 0.0071, hh 0.0013
barrier probability at Q=0.60, n=4: e 0.1490, hh 0.0233
electron n=1, Q=0.60: delta 1.875 nm, E exact 9.943, deep formula 9.949 meV
its barrier probability by deep formula = 0.0071
barrier probability ratio, 400 nm to 200 nm well = 0.1285
Q_star deep limit = 0.845
Q_star at 20 nm, n=1..4 = 0.841, 0.839, 0.836, 0.832
hh rms misfit, Q=0.85, same width = 3.32 meV
hh rms misfit, width refitted = 0.30 meV, width 20.344 nm
overlap of width and hh-mass patterns (1 = same) = 0.99995
4 hh + 2 lh lines, width refitted: rms 2.01 meV, width 20.274 nm
same, lh mass also free: rms 0.26 meV, width 20.344 nm
 fitted lh well mass = 0.0718 m0 (-23.6 %)
assumed minus true width -0.283 nm: fitted Q = 0.519
assumed minus true width +0.000 nm: fitted Q = 0.600
assumed minus true width +0.283 nm: fitted Q = 0.740
assumed minus true width +0.400 nm: fitted Q = 0.834
assumed minus true width +0.600 nm: fitted Q = 0.834
dlnE/dlnV, electron n=1: square 0.159, parabolic 0.500
square electron E3-E1: Q=0.60 78.76, Q=0.85 83.28 meV (+5.7 %)
square heavy hole E3-E1: Q=0.60 18.48, Q=0.85 16.47 meV (-10.9 %)
square same-index line 3 minus line 1: 97.24, 99.75 meV (+2.6 %)
parabolic electron E3-E1: Q=0.60 56.85, Q=0.85 67.66 meV (+19.0 %)
parabolic heavy hole E3-E1: Q=0.60 20.60, Q=0.85 12.62 meV (-38.8 %)
parabolic same-index line 3 minus line 1: 77.45, 80.28 meV (+3.7 %)
Q recovered from parabolic electron spacing = 0.600
 with width one monolayer too large = 0.607
 if graded mass and nonparabolicity are ignored = 0.558
nonparabolic shift, square electron n=4, Q=0.60 = -9.56 meV
n=4 line change 0.60 to 0.85 with nonparabolicity = +4.67 meV
exciton binding limits: bulk 4.58, two-dimensional 18.30 meV
electron n=4 amplitude decay over 20 nm barrier = 3.2e-04
thermal energy at 10 K = 0.86 meV
largest level shift, mesh 0.04 to 0.02 nm = 0.00650 meV
```
